# The Einstein Relation for Degenerate Electrons in n-Type GaAs: test program

```python
"""
Result under test: for a degenerate electron gas the diffusion constant is
    D = mobility * n / (e dn/dzeta) = R * mobility * kT/e,
    R = F_half(eta) / F_minus_half(eta),   eta = zeta/kT,
and R is about 5.5 in the ideal parabolic-band model of n-type GaAs with
n = 1e18 cm^-3 at 77 K.
Symbols: n electron density, zeta chemical potential from the band edge,
F normalized Fermi integrals, kT thermal energy, N_c effective density of
states, E_F zero-temperature Fermi energy.  Internal units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical GaAs parameters and the state of the sample
mass = 0.067                 # effective mass / free electron mass
permittivity = 12.9          # static relative permittivity
gap = 1.5                    # eV
upper_valley = 0.3           # eV above the lowest conduction-band edge
temperature = 77.0           # K
density_cm3 = 1e18           # cm^-3
mobility = 3000.0            # cm2/Vs
spin_lifetime = 1.0          # ns, chosen for illustration

density = density_cm3 * 1e-21                       # nm^-3
k_boltzmann = const.k / const.e                     # eV/K
kT = k_boltzmann * temperature
# band energy = curvature * k^2
curvature = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9  # eV nm


def effective_dos(thermal):
    return 2 * (thermal / (4 * np.pi * curvature))**1.5


def moments(eta, nonparabolic=0.0, step=0.01):
    """n/N_c and its derivative with respect to eta.
    The variable s is a wave number scaled so that s^2 is the parabolic
    energy in kT; nonparabolic = kT/gap in the two-band model."""
    s = np.arange(0, 10 + step / 2, step)
    if nonparabolic == 0:
        energy = s**2
    else:
        energy = (np.sqrt(1 + 4 * nonparabolic * s**2) - 1) / (2 * nonparabolic)
    f = expit(np.atleast_1d(eta)[:, None] - energy)
    weight = 4 / np.sqrt(np.pi) * step * s**2
    return f @ weight, (f * (1 - f)) @ weight


def solve_ratio(n, thermal, nonparabolic=0.0, step=0.01):
    """eta and R = n/(dn/d eta) at given density and thermal energy."""
    target = n / effective_dos(thermal)
    eta = brentq(lambda y: np.log(moments(y, nonparabolic, step)[0][0] / target),
                 -30, 40, xtol=1e-12)
    number, slope = moments(eta, nonparabolic, step)
    return eta, number[0] / slope[0]


N_c = effective_dos(kT)
k_F = (3 * np.pi**2 * density)**(1 / 3)
E_F = curvature * k_F**2
x = E_F / kT
eta, R = solve_ratio(density, kT)
step_shift = abs(solve_ratio(density, kT, step=0.02)[1] - R)
assert step_shift < 1e-8

# Explicit sum over plane-wave states in a periodic box
box = 200.0
index = np.arange(-30, 31)
k_squared = (2 * np.pi / box * index)**2
energies = curvature * (k_squared[:, None, None] + k_squared[None, :, None]
                        + k_squared[None, None, :])
f_box = expit(eta - energies / kT)
n_box = 2 * f_box.sum() / box**3
R_box = f_box.sum() / (f_box * (1 - f_box)).sum()
assert abs(n_box / density - 1) < 1e-3
assert abs(R_box / R - 1) < 1e-3

# Ratio of Fermi integrals by adaptive quadrature
upper = quad(lambda e: expit(eta - e), 0, 60, weight='alg', wvar=(0.5, 0))[0]
lower = quad(lambda e: expit(eta - e), 0, 60, weight='alg', wvar=(-0.5, 0))[0]
R_fermi = 2 * upper / lower
assert abs(R_fermi / R - 1) < 1e-6

# Boltzmann equation: separate responses to a force and to a density gradient.
# Scaled units: kT = 1, hbar = 1, energy = k^2, velocity = 2k.
k = np.arange(0.005, 7.5, 0.01)[:, None]
cosine, angle_weight = np.polynomial.legendre.leggauss(12)
volume = k**2 * angle_weight
v_z = 2 * k * cosine
h = 1e-3


def occupation(level, shift):
    return expit(level - (k**2 + 2 * k * cosine * shift + shift**2))


df_dkz = (occupation(eta, h) - occupation(eta, -h)) / (2 * h)
df_deta = (occupation(eta + h, 0) - occupation(eta - h, 0)) / (2 * h)
boltzmann_ratios = []
for power in (-0.5, 0.0, 1.5):
    tau = k**(2 * power)
    drift = -(volume * v_z * tau * df_dkz).sum() / (volume * occupation(eta, 0)).sum()
    diffusion = (volume * v_z**2 * tau * df_deta).sum() / (volume * df_deta).sum()
    boltzmann_ratios.append(diffusion / drift)
boltzmann_spread = max(abs(r / R - 1) for r in boltzmann_ratios)
assert boltzmann_spread < 1e-3

# Dilute and degenerate limits
dilute = 0.01 * N_c
R_dilute = solve_ratio(dilute, kT)[1]
assert abs((R_dilute - 1) / (0.01 / 2**1.5) - 1) < 0.02
R_leading = 2 * x / 3
R_corrected = R_leading * (1 + np.pi**2 / (12 * x**2))
assert abs(R_corrected / R - 1) < 3e-3

# Two-band nonparabolicity, with the dispersion checked by diagonalization
coupling = np.sqrt(gap * curvature) * k_F
band_energy = np.linalg.eigvalsh([[gap, coupling], [coupling, 0]])[1] - gap
assert abs(band_energy * (1 + band_energy / gap) / E_F - 1) < 1e-9
R_nonparabolic = solve_ratio(density, kT, kT / gap)[1]
R_cold_band = R_leading / (1 + 2 * band_energy / gap)
assert abs(R_cold_band / R_nonparabolic - 1) < 0.03
shift_band = R_nonparabolic - R


# Unscreened exchange at the Fermi surface, integrated over the Fermi sphere
def exchange_potential(n):
    kf = (3 * np.pi**2 * n)**(1 / 3)
    integral = quad(lambda t: t * np.log((1 + t) / (1 - t)), 0, 1)[0]
    return -coulomb * kf / np.pi * integral


exchange = exchange_potential(density)
assert abs(exchange / (-coulomb * k_F / np.pi) - 1) < 1e-6
exchange_slope = (exchange_potential(1.001 * density)
                  - exchange_potential(0.999 * density)) / 0.002
assert abs(exchange_slope / (exchange / 3) - 1) < 1e-4
shift_exchange = exchange_slope / kT

# Random screened donors: Gaussian spread of the local band edge
screening = np.sqrt(R * kT / (4 * np.pi * coulomb * density))
variance = density * quad(lambda r: 4 * np.pi * coulomb**2
                          * np.exp(-2 * r / screening), 0, 40 * screening)[0]
assert abs(variance / (2 * np.pi * density * coulomb**2 * screening) - 1) < 1e-6
spread = np.sqrt(variance)


def disorder_ratio(nodes):
    u, w = np.polynomial.hermite.hermgauss(nodes)
    offsets = np.sqrt(2) * spread / kT * u
    w = w / np.sqrt(np.pi)
    level = brentq(lambda y: w @ moments(y - offsets)[0] - density / N_c, -10, 30)
    number, slope = moments(level - offsets)
    return (w @ number) / (w @ slope)


R_disorder = disorder_ratio(40)
assert abs(R_disorder - disorder_ratio(60)) < 1e-3
shift_disorder = R_disorder - R
R_estimate = R + shift_band + shift_exchange + shift_disorder
assert 4 < R_estimate < 6 and 5 < R < 6

# Diffusion constants and spin diffusion lengths (1 cm2/s = 0.1 um2/ns)
D_classical = mobility * kT
D_degenerate = R * D_classical
L_classical = np.sqrt(0.1 * D_classical * spin_lifetime)
L_degenerate = np.sqrt(0.1 * D_degenerate * spin_lifetime)

# Steady spin diffusion solved on a grid: D s'' = s/lifetime, s(0)=1, s(end)=0
points = 4001
position = np.linspace(0, 40, points)                # um
dx = position[1]
bands = np.zeros((3, points))
bands[0, 2:] = bands[2, :-2] = 0.1 * D_degenerate / dx**2
bands[1, 1:-1] = -2 * 0.1 * D_degenerate / dx**2 - 1 / spin_lifetime
bands[1, 0] = bands[1, -1] = 1
source = np.zeros(points)
source[0] = 1
spin = solve_banded((1, 1), bands, source)
L_grid = (position[800] - position[200]) / np.log(spin[200] / spin[800])
assert abs(L_grid / L_degenerate - 1) < 1e-3

# Conditions of validity
scattering_time = mobility * 1e-4 * mass * const.m_e / const.e       # s
fermi_speed = const.hbar * k_F * 1e9 / (mass * const.m_e)            # m/s
free_path = fermi_speed * scattering_time * 1e9                      # nm
bohr = coulomb / (2 * (coulomb**2 / (4 * curvature)))                # nm
valley_factor = np.exp((eta * kT - upper_valley) / kT)
R_room = solve_ratio(density, k_boltzmann * 300)[1]
assert k_F * free_path > 5 and density**(1 / 3) * bohr > 0.25

print(f"effective mass                          {mass:.3f} m0")
print(f"electron density                        {density_cm3:.1e} cm^-3")
print(f"temperature                             {temperature:.0f} K")
print(f"mobility (rough typical)                {mobility:.0f} cm2/Vs")
print(f"relative permittivity (rough)           {permittivity:.1f}")
print(f"band gap (rough)                        {gap:.1f} eV")
print(f"upper valley offset (rough)             {upper_valley:.1f} eV")
print(f"spin lifetime (chosen)                  {spin_lifetime:.1f} ns")
print(f"thermal energy kT                       {1e3*kT:.3f} meV")
print(f"effective density of states N_c         {N_c*1e21:.3e} cm^-3")
print(f"n/N_c                                   {density/N_c:.2f}")
print(f"Fermi wave number                       {k_F:.4f} nm^-1")
print(f"Fermi energy E_F                        {1e3*E_F:.2f} meV")
print(f"E_F/kT                                  {x:.3f}")
print(f"reduced chemical potential eta          {eta:.3f}")
print(f"chemical potential                      {1e3*eta*kT:.2f} meV")
print(f"R, leading degenerate term              {R_leading:.3f}")
print(f"R, with thermal correction              {R_corrected:.3f}")
print(f"R, full Fermi integrals                 {R:.3f}")
print(f"R, sum over box states                  {R_box:.3f}")
print(f"shift of R on doubling the step         {step_shift:.1e}")
print("R, Boltzmann, tau ~ E^-1/2, E^0, E^3/2  "
      + ", ".join(f"{r:.3f}" for r in boltzmann_ratios))
print(f"R at n = 0.01 N_c                       {R_dilute:.5f}")
print(f"D, nondegenerate relation               {D_classical:.2f} cm2/s")
print(f"D, degenerate relation                  {D_degenerate:.1f} cm2/s")
print(f"spin length, nondegenerate D            {L_classical:.2f} um")
print(f"spin length, degenerate D               {L_degenerate:.2f} um")
print(f"spin length, grid solution              {L_grid:.2f} um")
print(f"ratio of spin lengths                   {np.sqrt(R):.2f}")
print(f"R at 300 K, same density                {R_room:.2f}")
print(f"R with nonparabolic band                {R_nonparabolic:.2f}")
print(f"shift of R, nonparabolic band           {shift_band:+.2f}")
print(f"exchange potential                      {1e3*exchange:.2f} meV")
print(f"shift of R, exchange                    {shift_exchange:+.2f}")
print(f"screening length                        {screening:.2f} nm")
print(f"rms donor potential                     {1e3*spread:.1f} meV")
print(f"shift of R, donor disorder              {shift_disorder:+.2f}")
print(f"R with the three shifts added           {R_estimate:.2f}")
print(f"scattering time from mobility           {1e12*scattering_time:.3f} ps")
print(f"Fermi speed                             {fermi_speed:.2e} m/s")
print(f"mean free path l                        {free_path:.1f} nm")
print(f"k_F l                                   {k_F*free_path:.1f}")
print(f"donor Bohr radius                       {bohr:.2f} nm")
print(f"n^(1/3) times Bohr radius               {density**(1/3)*bohr:.2f}")
print(f"upper valley Boltzmann factor           {valley_factor:.1e}")
print("checks complete")
```

It prints:

```
effective mass                          0.067 m0
electron density                        1.0e+18 cm^-3
temperature                             77 K
mobility (rough typical)                3000 cm2/Vs
relative permittivity (rough)           12.9
band gap (rough)                        1.5 eV
upper valley offset (rough)             0.3 eV
spin lifetime (chosen)                  1.0 ns
thermal energy kT                       6.635 meV
effective density of states N_c         5.659e+16 cm^-3
n/N_c                                   17.67
Fermi wave number                       0.3094 nm^-1
Fermi energy E_F                        54.42 meV
E_F/kT                                  8.202
reduced chemical potential eta          8.099
chemical potential                      53.74 meV
R, leading degenerate term              5.468
R, with thermal correction              5.535
R, full Fermi integrals                 5.541
R, sum over box states                  5.541
shift of R on doubling the step         8.9e-16
R, Boltzmann, tau ~ E^-1/2, E^0, E^3/2  5.541, 5.541, 5.541
R at n = 0.01 N_c                       1.00353
D, nondegenerate relation               19.91 cm2/s
D, degenerate relation                  110.3 cm2/s
spin length, nondegenerate D            1.41 um
spin length, degenerate D               3.32 um
spin length, grid solution              3.32 um
ratio of spin lengths                   2.35
R at 300 K, same density                1.77
R with nonparabolic band                5.18
shift of R, nonparabolic band           -0.36
exchange potential                      -10.99 meV
shift of R, exchange                    -0.55
screening length                        5.12 nm
rms donor potential                     20.0 meV
shift of R, donor disorder              +0.26
R with the three shifts added           4.89
scattering time from mobility           0.114 ps
Fermi speed                             5.35e+05 m/s
mean free path l                        61.1 nm
k_F l                                   18.9
donor Bohr radius                       10.19 nm
n^(1/3) times Bohr radius               1.02
upper valley Boltzmann factor           7.6e-17
checks complete
```
